Dear colleague,

A heat current in a metal, placed in a magnetic field, sets up a temperature gradient across itself. This is the Righi–Leduc effect. I derive below how the thermal Hall conductivity $\kappa_{xy}$ follows from the electrical one, $\sigma_{xy}$, and how phonons enter the angle you measure. The last section puts in numbers for a model copper line at 300 K and 1 T.

## Premises and signs

The electrons have charge $-e$ with $e>0$, and the field $\mathbf B=B\hat z$ points along $+z$. I define the tensors by

$$J_i=\sigma_{ij}\mathcal E_j,\qquad q_i=-\kappa_{ij}\,\partial_jT .$$

The first relation holds at uniform temperature and the second at zero electric current, $\mathbf J=0$. Here $\mathbf q$ is the heat current density and $\boldsymbol{\mathcal E}=\mathbf E+\nabla\zeta/e$ is the electrochemical field, with $\zeta$ the chemical potential. Repeated indices are summed.

The premises are these:

1. The electrons obey the semiclassical Boltzmann equation, to first order in $\boldsymbol{\mathcal E}$ and $\nabla T$.
2. Collisions are elastic: they connect states of equal energy.
3. The electrons are degenerate, and the transport functions are smooth in energy around $\zeta$ on the scale $k_BT$.
4. Phonons carry heat parallel to $-\nabla T$, with a scalar conductivity $\kappa_L$, and do not drag the electrons.

## Each energy responds on its own

Write the distribution as $f=f_0+g$, where $f_0$ is the local Fermi function and $g$ is of first order. With $f_0'=\partial f_0/\partial\varepsilon$, the spatial gradient is

$$\nabla f_0=(-f_0')\left[\nabla\zeta+\frac{\varepsilon-\zeta}{T}\nabla T\right].$$

The electric force $-e\mathbf E$ contributes $(-f_0')\,e\mathbf E\cdot\mathbf v$. The magnetic force does not act on $f_0$, because $(\mathbf v\times\mathbf B)\cdot\mathbf v=0$. The steady-state equation is therefore

$$(C+M)\,g=-(-f_0')\,\mathbf v\cdot\left[e\boldsymbol{\mathcal E}+\frac{\varepsilon-\zeta}{T}\nabla T\right],\qquad M=-\frac e\hbar(\mathbf v\times\mathbf B)\cdot\nabla_k ,$$

where $C$ is the linear collision operator.

Multiply a function of $\mathbf k$ by any function $h(\varepsilon)$. The operator $M$ lets $h$ pass through, since $(\mathbf v\times\mathbf B)\cdot\nabla_k\varepsilon=0$. The operator $C$ lets it pass as well, since elastic collisions connect states with the same $h$. Let $\Lambda_j(\mathbf k)$ solve

$$(C+M)\Lambda_j=v_j ,$$

a solution that I construct below for one isotropic band. Then

$$g=-(-f_0')\left[e\mathcal E_j+\frac{\varepsilon-\zeta}{T}\partial_jT\right]\Lambda_j .$$

The same $\Lambda_j$ answers both the electric and the thermal drive. That is the step at which elasticity is used.

## From one function to both tensors

Collect the contribution of each energy in

$$s_{ij}(\varepsilon)=2e^2\int\frac{d^3k}{(2\pi)^3}\,\delta(\varepsilon-\varepsilon_{\mathbf k})\,v_i\Lambda_j ,\qquad
K_n=\int d\varepsilon\,(-f_0')(\varepsilon-\zeta)^n s(\varepsilon).$$

Both $s$ and $K_n$ are matrices, and the factor 2 counts spin. An electron carries charge $-e$ and heat $\varepsilon-\zeta$, so summing $-e\mathbf v g$ and $(\varepsilon-\zeta)\mathbf v g$ gives

$$\mathbf J=K_0\boldsymbol{\mathcal E}+\frac{1}{eT}K_1\nabla T,\qquad
\mathbf q=-\frac1e K_1\boldsymbol{\mathcal E}-\frac{1}{e^2T}K_2\nabla T .$$

Hence $\sigma=K_0$. With your sample electrically open, $\mathbf J=0$ requires $\boldsymbol{\mathcal E}=-K_0^{-1}K_1\nabla T/(eT)$. Inserting this into $\mathbf q$ gives the electronic thermal conductivity

$$\kappa_e=\frac{1}{e^2T}\left(K_2-K_1K_0^{-1}K_1\right).$$

Now set $x=(\varepsilon-\zeta)/k_BT$. The thermal weight becomes $w(x)=1/[4\cosh^2(x/2)]$, which is even and has unit area. For $x>0$ it expands as $\sum_{n\ge1}(-1)^{n+1}n\,e^{-nx}$, so that

$$\langle x^2\rangle=4\sum_{n\ge1}\frac{(-1)^{n+1}}{n^2}=\frac{\pi^2}{3},\qquad
\langle x^4\rangle=48\sum_{n\ge1}\frac{(-1)^{n+1}}{n^4}=\frac{7\pi^4}{15}.$$

Expand $s(\varepsilon)$ about $\zeta$. Odd moments vanish, which leaves

$$K_0=s(\zeta)+O(T^2),\quad K_1=\frac{\pi^2}{3}(k_BT)^2s'(\zeta)+O(T^4),\quad K_2=\frac{\pi^2}{3}(k_BT)^2s(\zeta)+O(T^4).$$

The product $K_1K_0^{-1}K_1$ is of order $T^4$ and drops out at leading order. What remains is a relation between whole tensors:

$$\kappa_{e,ij}=L_0T\sigma_{ij},\qquad L_0=\frac{\pi^2}{3}\left(\frac{k_B}{e}\right)^2 .$$

Its off-diagonal part is the Hall version of the Wiedemann–Franz law. Where $\sigma_{xy}\neq0$, the Hall Lorenz number is

$$L_{xy}\equiv\frac{\kappa_{e,xy}}{T\sigma_{xy}}=L_0 .$$

## One isotropic band

Take $\varepsilon=\hbar^2k^2/2m$ and $C=1/\tau(\varepsilon)$ acting on the velocity components. With $\omega_c=eB/m$, the magnetic operator gives

$$Mv_x=-\omega_cv_y,\qquad Mv_y=\omega_cv_x .$$

Try $\Lambda_x=a v_x+b v_y$. Matching coefficients in $(1/\tau+M)\Lambda_x=v_x$ requires $a/\tau+b\omega_c=1$ and $b/\tau-a\omega_c=0$. Write $\beta=\omega_c\tau$. This pair of equations, and the corresponding pair for $\Lambda_y$, give

$$\Lambda_x=\frac{\tau}{1+\beta^2}(v_x+\beta v_y),\qquad \Lambda_y=\frac{\tau}{1+\beta^2}(v_y-\beta v_x).$$

On a spherical energy surface the average of $v_iv_j$ is $\delta_{ij}v^2/3$. Let $n(\varepsilon)=(2m\varepsilon/\hbar^2)^{3/2}/(3\pi^2)$ be the density of states integrated up to $\varepsilon$. The density of states is then $3n(\varepsilon)/(2\varepsilon)$, and multiplying it by $v^2/3=2\varepsilon/(3m)$ gives $n(\varepsilon)/m$. In the $xy$ plane, therefore,

$$s(\varepsilon)=\frac{n(\varepsilon)e^2\tau}{m}\,\frac{1}{1+\beta^2}\begin{pmatrix}1&-\beta\\ \beta&1\end{pmatrix}.$$

At leading order $\sigma=s(\zeta)$ and $n(\zeta)=n$, the electron density. With $\tau$ and $\beta$ now taken at $\zeta$ and $\sigma_0=ne^2\tau/m$,

$$\sigma_{xx}=\frac{\sigma_0}{1+\beta^2},\qquad \sigma_{xy}=-\frac{\beta\sigma_0}{1+\beta^2}.$$

Inverting the matrix gives the resistivities $\rho_{xx}=1/\sigma_0$ and $\rho_{yx}=-\beta/\sigma_0$. The Hall coefficient, defined by $R_H=\rho_{yx}/B$, is thus

$$R_H=-\frac{\beta}{B\sigma_0}=-\frac{1}{ne}.$$

## The thermal Hall angle without phonons

Let heat flow along $x$, with the side faces adiabatic, so that $q_y=0$. This condition reads $\kappa_{yx}\partial_xT+\kappa_{yy}\partial_yT=0$. Since $\kappa_{yx}=-\kappa_{xy}$ and $\kappa_{yy}=\kappa_{xx}$,

$$\tan\theta_T\equiv\left.\frac{\partial_yT}{\partial_xT}\right|_{q_y=0}=\frac{\kappa_{xy}}{\kappa_{xx}} .$$

If electrons alone carry the heat, the factor $L_0T$ cancels and

$$\tan\theta_T=\frac{\sigma_{xy}}{\sigma_{xx}}=-\omega_c\tau .$$

It is the tangent of the angle, not the angle itself, that has magnitude $\omega_c\tau$. The minus sign belongs to negative carriers in the convention above.

Define the Righi–Leduc coefficient as $\mathcal L=\tan\theta_T/B$. For electrons alone,

$$\mathcal L_e=-\frac{e\tau}{m}=R_H\sigma_0 .$$

The conductivity in this product is $\sigma_0=1/\rho_{xx}$, which differs from $\sigma_{xx}$ by the factor $1+\beta^2$.

## What phonons change

By premise 4 the total tensor is $\kappa_{ij}=\kappa_{e,ij}+\kappa_L\delta_{ij}$. Its off-diagonal part is still electronic:

$$\kappa_{xy}=\kappa_{e,xy}=L_0T\sigma_{xy}.$$

The diagonal part grows, and the tangent shrinks accordingly:

$$\tan\theta_T=-\omega_c\tau\,D,\qquad D=\frac{\kappa_{e,xx}}{\kappa_{e,xx}+\kappa_L},\qquad \mathcal L=D\,R_H\sigma_0 .$$

So the equality of $\mathcal L$ and $R_H\sigma_0$ requires $\kappa_L=0$, whereas $L_{xy}=L_0$ does not.

You can recover $\kappa_{xy}$ without knowing $\kappa_L$. Let $\lambda=-q_x/\partial_xT$ be the apparent conductivity you obtain from the longitudinal gradient under $q_y=0$. From $q_x=-\kappa_{xx}\partial_xT-\kappa_{xy}\partial_yT$ and $\kappa_{xy}=\kappa_{xx}\tan\theta_T$,

$$\lambda=\kappa_{xx}(1+\tan^2\theta_T),\qquad
\kappa_{xy}=\frac{\lambda\tan\theta_T}{1+\tan^2\theta_T}.$$

Two thermal readings thus give $\kappa_{xy}$. Dividing it by $T\sigma_{xy}$, with $\sigma_{xy}$ from your electrical readings, gives $L_{xy}$.

Reversing the field removes a misalignment of the transverse thermometers. If they are offset by a length $\delta$ along $x$ and separated by $W$ along $y$, they read

$$\Delta T(B)=(W\tan\theta_T+\delta)\,\partial_xT .$$

The tangent is odd in $B$, because $\beta$ is odd and $D$ depends on $\beta^2$. At fixed $\partial_xT$, half the difference between the readings at $+B$ and $-B$ is therefore $W\tan\theta_T\,\partial_xT$.

## The next order in temperature

For a constant $\tau$ the matrix part of $s(\varepsilon)$ does not depend on energy, and $s\propto\varepsilon^{3/2}$. Put $t=k_BT/\zeta$ and use

$$(1+tx)^{3/2}=1+\tfrac32tx+\tfrac38t^2x^2+\dots$$

Apart from the common matrix $s(\zeta)$, the moments through order $t^2$ are

$$K_0\to1+\frac{\pi^2t^2}{8},\qquad \frac{K_1}{k_BT}\to\frac{\pi^2t}{2},\qquad \frac{K_2}{(k_BT)^2}\to\frac{\pi^2}{3}+\frac{7\pi^4t^2}{40}.$$

For every nonzero component, the ratio $\kappa_{e,ij}/(T\sigma_{ij})$ in units of $(k_B/e)^2$ is then

$$\frac{\pi^2}{3}+\pi^4t^2\left(\frac{7}{40}-\frac1{24}-\frac14\right)=\frac{\pi^2}{3}\left(1-\frac{7\pi^2}{20}t^2\right).$$

The diagonal and Hall Lorenz numbers shift together, so for constant $\tau$ the electronic angle keeps its tangent $-\omega_c\tau$.

## A model copper line at 300 K and 1 T

I describe the line by one isotropic band with four assumed parameters: an electron density of 8.5 × 10²² cm$^{-3}$, an effective mass of 1 free-electron mass, a constant relaxation time of 2.5 × 10⁻¹⁴ s, and a lattice conductivity of 10 W/(m K). The results belong to this model.

Elasticity is also a premise here. The compiled Debye temperature of copper is 343 K (listed by Wikipedia, temperature not stated). In the Debye model a phonon at the cutoff then carries 29.6 meV, against $k_BT=$ 25.9 meV. Absorbing or emitting such a phonon would change an electron's energy by more than $k_BT$, so the temperature alone does not justify elastic scattering.

First, the Fermi energy $\varepsilon_F=\hbar^2(3\pi^2n)^{2/3}/2m$ is 7.05 eV. Setting $\zeta=\varepsilon_F$ at this order, the relative reduction $7\pi^2t^2/20$ of both Lorenz numbers is 4.6 × 10⁻⁵. I therefore use the leading-order law, which gives:

| Quantity | Formula | Value |
|---|---|---|
| Zero-field conductivity | $\sigma_0=ne^2\tau/m$ | 5.99 × 10⁷ S/m |
| Electronic Hall tangent, magnitude | $\beta=eB\tau/m$ | 0.00440 |
| Hall conductivity | $\sigma_{xy}=-\beta\sigma_0/(1+\beta^2)$ | −2.63 × 10⁵ S/m |
| Lorenz number | $L_0=\pi^2k_B^2/3e^2$ | 2.44 × 10⁻⁸ V²/K² |
| Electronic heat conductivity | $\kappa_{e,xx}=L_0T\sigma_{xx}$ | 439 W/(m K) |
| Thermal Hall conductivity | $\kappa_{xy}=L_0T\sigma_{xy}$ | −1.93 W/(m K) |
| Phonon dilution | $D=\kappa_{e,xx}/(\kappa_{e,xx}+\kappa_L)$ | 0.978 |
| Total thermal Hall tangent | $\tan\theta_T=-\beta D$ | −0.00430 |
| Righi–Leduc coefficient | $\mathcal L=DR_H\sigma_0$ | −0.00430 m²/(V s) |

Suppose you hold $\partial_xT=-g$ with $g=$ 1 K/mm, so that heat flows towards $+x$, and place the transverse thermometers 2 mm apart with no offset. The model predicts

$$T(y=W)-T(y=0)=W\tan\theta_T\,\partial_xT=W\beta D\,g ,$$

which is 0.00860 K. The face at larger $y$ is the warmer one, and reversing the field reverses the difference.